# How thermal spin disorder lowers tunnel magnetoresistance in a lattice junction: test program

```python
"""Thermal spin disorder and tunnel magnetoresistance (TMR) in a lattice junction.

Result under test: for weak tunnelling and independent electrodes,
    <G> = (e^2/h) Tr[<A_L> V <A_R> V^+],   TMR = G_P/G_AP - 1,
where A = i(g - g^+) is the spectral matrix of an electrode surface and V the
amplitude through the barrier. For independent small tilts the averaged surface
follows from the layer self-energy
    Sigma_s = s*h*(1-m) + h^2*<n_perp^2>*G_(-s)(layer, layer),
with s = +1 (majority) or -1 (minority), h half the exchange splitting,
m = <cos(tilt)>. First term: axial exchange loss; second: channel mixing,
whose real part shifts the bands and whose imaginary part is spin-flip leakage.
It is compared with a direct average over random noncollinear electrodes.
Energies are in eV from the Fermi level; lengths in lattice spacings or nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import zeta

rng = np.random.default_rng(12345)
inv = np.linalg.inv
HOP, HALF = 1.0, 1.0            # hopping and half exchange splitting, eV
BARRIER_LAYERS, BARRIER_HEIGHT = 4, 3.0
BROADENING = 1e-4               # numerical broadening, eV; alone sets the filter's cold G_AP
SPACING = 0.25                  # nm
STIFFNESS = 3.0e-3              # spin-wave stiffness, eV nm^2
SPIN = 1.0
KB = const.k / const.e          # eV/K
DEPTH = {"open": 0.2, "filter": -0.5}   # Fermi level above minority bottom
SIGN = np.array([1.0, -1.0])[:, None, None]


def centre(depth):
    """On-site energy that puts the minority band bottom at -depth."""
    return 6 * HOP - HALF - depth


def lead_green(x):
    """End-site Green function of a uniform semi-infinite chain."""
    root = np.sqrt(x - 2 * HOP) * np.sqrt(x + 2 * HOP)
    return (x - root) / (2 * HOP**2)


def barrier(e_par, energy=0.0):
    """Surface cap t^2 G(1,1) and tunnel amplitude t^2 G(1,n) of the barrier."""
    x = energy - 6 * HOP - BARRIER_HEIGHT - e_par
    end = 1 / x
    through = end
    for _ in range(BARRIER_LAYERS - 1):
        end = 1 / (x - HOP**2 * end)
        through = -HOP * through * end
    return HOP**2 * end, HOP**2 * through


def concentration(m):
    """Parameter xi of the weight exp(xi cos(tilt)) that gives <cos> = m."""
    return brentq(lambda x: 1 / np.tanh(x) - 1 / x - m, 1e-2, 1e6)


def magnetization(temperature):
    """Bulk reduced magnetization from quadratic quantum spin waves."""
    density = zeta(1.5) * (KB * temperature / (4 * np.pi * STIFFNESS))**1.5
    return 1 - density * SPACING**3 / SPIN


def conductances(left, right, amplitude, weight):
    """Parallel and antiparallel transmission per surface atom."""
    w = weight[:, None] * amplitude**2 / amplitude.shape[-1]
    return ((w * (left * right).sum(0)).sum(),
            (w * (left * right[::-1]).sum(0)).sum())


def averaged_surface(depth, m, e_par, energy=0.0, axial=1, mixing=1,
                     layers=40, sweeps=5):
    """Surface spectral function from the self-consistent layer self-energy."""
    cap, _ = barrier(e_par, energy)
    x = energy + 1j * BROADENING - centre(depth) - e_par + SIGN * HALF
    variance = 0.0 if m == 1 else 2 * m / concentration(m)
    shift = axial * SIGN * HALF * (1 - m) * np.ones((2, e_par.shape[0], 1))
    sigma = [shift.astype(complex) for _ in range(layers)]
    for _ in range(sweeps):
        g = lead_green(x - sigma[-1])
        half_line = [None] * layers
        for l in range(layers - 1, -1, -1):
            g = 1 / (x - sigma[l] - HOP**2 * g - (cap if l == 0 else 0))
            half_line[l] = g
        full = half_line[0]
        for l in range(layers):
            if l > 0:
                full = half_line[l] + HOP**2 * half_line[l]**2 * full
            local = full.mean(axis=-1, keepdims=True)
            sigma[l] = shift + mixing * HALF**2 * variance * local[::-1]
    return -2 * half_line[0].imag


def theory(depth, m, grid, energy=0.0, **options):
    """G_P and G_AP (per surface atom, units e^2/h) from the self-energy."""
    e_par, weight = grid
    a = averaged_surface(depth, m, e_par, energy, **options)
    return conductances(a, a, barrier(e_par, energy)[1], weight)


def ratio(*args, **options):
    parallel, antiparallel = theory(*args, **options)
    return antiparallel / parallel


def fine_grid(points):
    k = (np.arange(points) + 0.5) * np.pi / points
    e = -2 * HOP * (np.cos(k)[:, None] + np.cos(k)[None, :])
    return e.reshape(1, -1), np.ones(1)


def cell_modes(side, shifts):
    """In-plane energies and Bloch waves of a periodic cell with k shifts."""
    x, y = (v.ravel() for v in np.meshgrid(*[np.arange(side)] * 2, indexing="ij"))
    kx = 2 * np.pi * x / side + shifts[:, :1]
    ky = 2 * np.pi * y / side + shifts[:, 1:]
    waves = np.exp(1j * (kx[:, None, :] * x[:, None]
                         + ky[:, None, :] * y[:, None])) / side
    return -2 * HOP * (np.cos(kx) + np.cos(ky)), waves


def to_sites(waves, diagonal):
    return (waves * diagonal[..., None, :]) @ waves.conj().swapaxes(-1, -2)


def two_spins(up, down):
    n = up.shape[-1]
    out = np.zeros(up.shape[:-2] + (2 * n, 2 * n), complex)
    out[..., :n, :n], out[..., n:, n:] = up, down
    return out


def exchange(n):
    """Matrix +HALF n.sigma, the exchange part of E - H, for n[3, ..., site]."""
    sites = n.shape[-1]
    i = np.arange(sites)
    out = np.zeros(n.shape[1:-1] + (2 * sites, 2 * sites), complex)
    out[..., i, i] = HALF * n[2]
    out[..., i + sites, i + sites] = -HALF * n[2]
    out[..., i, i + sites] = HALF * (n[0] - 1j * n[1])
    out[..., i + sites, i] = HALF * (n[0] + 1j * n[1])
    return out


def random_spins(m, shape):
    xi = concentration(m)
    u = rng.random(shape)
    z = 1 + np.log(u + (1 - u) * np.exp(-2 * xi)) / xi
    phi = 2 * np.pi * rng.random(shape)
    r = np.sqrt(np.maximum(0, 1 - z**2))
    return np.array([r * np.cos(phi), r * np.sin(phi), z])


SIDE = 4
pairs = [(i, j) for i in range(4) for j in range(i, 4)]
shifts = (np.array(pairs) + 0.5) * (2 * np.pi / SIDE) / 8
cell_energy, cell_waves = cell_modes(SIDE, shifts)
cell_weight = np.array([1.0 if i == j else 2.0 for i, j in pairs]) / 16
CELL = (cell_energy, cell_weight)


def direct_average(depth, m, block=1, axial_only=False,
                   replicas=4, layers=60, burn=12):
    """Grow random electrodes; return G_AP/G_P, its error, spin-off-diagonal."""
    f, sites = cell_waves, SIDE**2
    shape = (2, replicas, len(pairs))
    x = 1j * BROADENING - centre(depth) - cell_energy
    kinetic = to_sites(f, x)
    base = two_spins(kinetic, kinetic)
    cap, amplitude = barrier(cell_energy)
    cap_matrix = two_spins(to_sites(f, cap), to_sites(f, cap))
    g = two_spins(to_sites(f, lead_green(x + HALF * m)),
                  to_sites(f, lead_green(x - HALF * m)))
    total, count = 0, 0
    for layer in range(layers):
        if layer % block == 0:
            n = random_spins(m, shape + (SIDE // block,) * 2)
            n = n.repeat(block, axis=-1).repeat(block, axis=-2)
            n = n.reshape((3,) + shape + (sites,))
            if axial_only:
                n[:2] = 0
        matrix = base + exchange(n) - HOP**2 * g
        if layer >= burn and layer % 3 == 0:
            total = total + inv(matrix - cap_matrix)
            count += 1
        g = inv(matrix)
    mean = total / count
    fh = f.conj().swapaxes(-1, -2)

    def modes(part):
        return np.diagonal(fh @ part @ f, axis1=-2, axis2=-1)

    a = -2 * np.array([modes(mean[..., :sites, :sites]).imag,
                       modes(mean[..., sites:, sites:]).imag])
    off = np.abs(modes(mean[..., :sites, sites:]).mean(axis=(0, 1))).mean()
    q = []
    for r in range(replicas):
        gp, gap = conductances(a[:, 0, r], a[:, 1, r], amplitude, cell_weight)
        q.append(gap / gp)
    return np.mean(q), np.std(q, ddof=1) / np.sqrt(replicas), off


def small_junction(n_left, n_right, angle):
    """Full Landauer transmission and weak-tunnelling trace for one junction."""
    e, f = cell_modes(2, np.zeros((1, 2)))
    e, f = e[0], f[0]
    x = 1e-10j - centre(DEPTH["open"]) - e
    base = two_spins(to_sites(f, x), to_sites(f, x))
    lead = two_spins(to_sites(f, lead_green(x + HALF)),
                     to_sites(f, lead_green(x - HALF)))
    c, s = np.cos(angle / 2), np.sin(angle / 2)
    turn = np.kron(np.array([[c, -s], [s, c]]), np.eye(4))
    lead_right = turn @ lead @ turn.T
    left = [base + exchange(n_left[:, i]) for i in range(3)]
    right = [turn @ (base + exchange(n_right[:, i])) @ turn.T for i in range(3)]
    wall = to_sites(f, -6 * HOP - BARRIER_HEIGHT - e)
    blocks = left + [two_spins(wall, wall)] * BARRIER_LAYERS + right[::-1]
    count = len(blocks)
    links = np.eye(count, k=1) + np.eye(count, k=-1)
    big = np.kron(links, HOP * np.eye(8)).astype(complex)
    for i, b in enumerate(blocks):
        big[8*i:8*i+8, 8*i:8*i+8] = b
    big[:8, :8] -= HOP**2 * lead
    big[-8:, -8:] -= HOP**2 * lead_right
    corner = inv(big)[:8, -8:]

    def spectral(g):
        return 1j * (g - g.conj().T)

    exact = np.trace(HOP**2 * spectral(lead) @ corner
                     @ (HOP**2 * spectral(lead_right)) @ corner.conj().T).real
    cap, amplitude = barrier(e)
    cap_matrix = two_spins(to_sites(f, cap), to_sites(f, cap))
    v = two_spins(to_sites(f, amplitude), to_sites(f, amplitude))
    surfaces = []
    for g, stack in ((lead, left), (lead_right, right)):
        for i, b in enumerate(stack):
            g = inv(b - HOP**2 * g - (cap_matrix if i == 2 else 0))
        surfaces.append(spectral(g))
    weak = np.trace(surfaces[0] @ v @ surfaces[1] @ v.conj().T).real
    return exact, weak


def tmr(q):
    return 100 * (1 / q - 1)


# Weak-tunnelling trace against the full junction, strongly disordered spins.
worst = 0.0
for _ in range(4):
    exact, weak = small_junction(random_spins(0.7, (3, 4)),
                                 random_spins(0.7, (3, 4)), 0.6)
    worst = max(worst, abs(weak / exact - 1))
assert worst < 1e-3

# Rigid rotation of one whole electrode, full junction.
aligned = np.zeros((3, 3, 4))
aligned[2] = 1
t0, t1, tpi = (small_junction(aligned, aligned, th)[0] for th in (0, 1.0, np.pi))
assert abs(t1 / (t0 * np.cos(0.5)**2 + tpi * np.sin(0.5)**2) - 1) < 1e-3

# Spin-wave magnetization and transverse variance against quadrature.
T_ROOM = 300.0
kt = KB * T_ROOM
m_room = magnetization(T_ROOM)
magnons = quad(lambda q: q**2 / np.expm1(STIFFNESS * q**2 / kt) / (2 * np.pi**2),
               1e-9, 18.0, limit=200)[0]
assert abs(magnons * SPACING**3 / SPIN / (1 - m_room) - 1) < 1e-5
xi_room = concentration(m_room)
norm = quad(lambda z: np.exp(xi_room * (z - 1)), -1, 1, points=[0.8])[0]
perp = quad(lambda z: (1 - z*z) * np.exp(xi_room * (z - 1)), -1, 1, points=[0.8])[0]
variance_room = perp / norm
assert abs(variance_room / (2 * m_room / xi_room) - 1) < 1e-6

# Direct noncollinear averages against the self-energy on the same k points.
direct, same_grid = {}, {}
for name, depth in DEPTH.items():
    clean = ratio(depth, 1, CELL)
    for kind, control in (("full", False), ("axial", True)):
        q, err, off = direct_average(depth, m_room, axial_only=control)
        expected = ratio(depth, m_room, CELL, mixing=0 if control else 1)
        direct[name, kind], same_grid[name, kind] = (q, err), expected
        if name == "open" or kind == "full":
            assert abs(q - expected) < 0.25 * abs(q - clean) + 4 * err, (name, kind)
        if kind == "full":
            assert q > clean          # disorder lowers the TMR
            assert off < 0.05         # average is diagonal in global spin
    same_grid[name, "cold"] = clean
    direct[name, "block"] = direct_average(depth, m_room, block=2)[:2]
    direct[name, "slab"] = direct_average(depth, m_room, block=4)[:2]
# With a closed minority channel, removing the transverse parts removes the effect.
assert direct["filter", "axial"][0] < 0.2 * direct["filter", "full"][0]
# Spins that tilt together leak more into the transmitted minority channel.
assert direct["filter", "slab"][0] > direct["filter", "full"][0]

# Dense k-plane results.
FINE = fine_grid(48)
for depth in DEPTH.values():
    dense = ratio(depth, m_room, fine_grid(72))
    assert abs(ratio(depth, m_room, FINE) / dense - 1) < 0.03

# Energy exchange with magnons: zero-bias spin-flip conductance / frozen value.
y = (np.arange(600) + 0.5) * 0.01
quantum = y**2                                   # magnon energy / kT
e = np.linspace(-40, 40, 2001)
window = 0.25 / np.cosh(e / 2)**2 * (e[1] - e[0])
gain = (window / (1 + np.exp(-(e + quantum[:, None])))).sum(1)
loss = (window / (1 + np.exp(-(e - quantum[:, None])))).sum(1)
bose = 1 / np.expm1(quantum)
inelastic = (y**2 * (bose * gain + (bose + 1) * loss)).sum() / (y**2 * bose).sum()
assert abs(inelastic - 1.5) < 0.01

print(f"hopping {HOP:.1f} eV, exchange splitting {2*HALF:.1f} eV")
print(f"spacing {SPACING:.2f} nm, barrier {BARRIER_LAYERS} layers, "
      f"height {BARRIER_HEIGHT:.1f} eV")
print(f"stiffness {1e3*STIFFNESS:.1f} meV nm^2, spin {SPIN:.1f}")
print(f"numerical broadening {1e3*BROADENING:.1f} meV")
print(f"kT at 300 K: {1e3*kt:.2f} meV")
print(f"m at 300 K: {m_room:.4f}, xi: {xi_room:.1f}")
print(f"<n_perp^2> at 300 K: {variance_room:.4f}")
print(f"thermal magnon wavelength: {2*np.pi*np.sqrt(STIFFNESS/kt):.2f} nm")
print(f"weak-tunnelling formula, worst relative error: {worst:.1e}")
print(f"magnon energy-exchange factor: {inelastic:.3f}")
for name, depth in DEPTH.items():
    print(f"[{name}] Fermi level minus minority bottom: {depth:.1f} eV")
    gp, gap = theory(depth, 1, FINE)
    cold = gap / gp
    area = (SPACING * 1e-3)**2 / (gp * const.e**2 / const.h)
    print(f" cold: G_AP/G_P {cold:.5f}, TMR {tmr(cold):.1f} %")
    print(f" cold parallel resistance-area: {area:.3g} ohm um^2")
    for temp in (100, 200, 300, 400):
        m = magnetization(temp)
        q = ratio(depth, m, FINE)
        print(f" {temp} K: m {m:.4f}, G_AP/G_P {q:.5f}, TMR {tmr(q):.1f} %")
    for label, options in (("axial part only", {"mixing": 0}),
                           ("mixing part only", {"axial": 0})):
        q = ratio(depth, m_room, FINE, **options)
        print(f" 300 K {label}: G_AP/G_P {q:.5f}, TMR {tmr(q):.1f} %")
    pi2 = m_room**2 * (1 - cold) / (1 + cold)
    rigid = (1 - pi2) / (1 + pi2)
    print(f" 300 K rigid electrodes: G_AP/G_P {rigid:.5f}, TMR {tmr(rigid):.1f} %")
    q = ratio(depth, 2 * m_room - 1, FINE)
    print(f" 300 K doubled deviation: G_AP/G_P {q:.5f}, TMR {tmr(q):.1f} %")
    sums = np.zeros(2)
    for u in range(-6, 7):
        sums += np.array(theory(depth, m_room, FINE, u*kt)) / np.cosh(u/2)**2
    q = sums[1] / sums[0]
    print(f" 300 K Fermi smearing added: G_AP/G_P {q:.5f}, TMR {tmr(q):.1f} %")
    print(f" sampling k points, cold: G_AP/G_P {same_grid[name, 'cold']:.5f}")
    for kind in ("full", "axial"):
        q, err = direct[name, kind]
        print(f" direct {kind}: {q:.5f} +- {err:.5f}, "
              f"self-energy {same_grid[name, kind]:.5f}")
    for kind in ("block", "slab"):
        q, err = direct[name, kind]
        print(f" direct, {kind} correlation: {q:.5f} +- {err:.5f}")
print("all assertions hold")
```

Running it gives:

```
hopping 1.0 eV, exchange splitting 2.0 eV
spacing 0.25 nm, barrier 4 layers, height 3.0 eV
stiffness 3.0 meV nm^2, spin 1.0
numerical broadening 0.1 meV
kT at 300 K: 25.85 meV
m at 300 K: 0.9768, xi: 43.1
<n_perp^2> at 300 K: 0.0453
thermal magnon wavelength: 2.14 nm
weak-tunnelling formula, worst relative error: 1.1e-05
magnon energy-exchange factor: 1.500
[open] Fermi level minus minority bottom: 0.2 eV
 cold: G_AP/G_P 0.21953, TMR 355.5 %
 cold parallel resistance-area: 2.27e+03 ohm um^2
 100 K: m 0.9955, G_AP/G_P 0.23016, TMR 334.5 %
 200 K: m 0.9874, G_AP/G_P 0.24979, TMR 300.3 %
 300 K: m 0.9768, G_AP/G_P 0.27411, TMR 264.8 %
 400 K: m 0.9643, G_AP/G_P 0.30311, TMR 229.9 %
 300 K axial part only: G_AP/G_P 0.25109, TMR 298.3 %
 300 K mixing part only: G_AP/G_P 0.24340, TMR 310.8 %
 300 K rigid electrodes: G_AP/G_P 0.24173, TMR 313.7 %
 300 K doubled deviation: G_AP/G_P 0.32700, TMR 205.8 %
 300 K Fermi smearing added: G_AP/G_P 0.27941, TMR 257.9 %
 sampling k points, cold: G_AP/G_P 0.22059
 direct full: 0.25996 +- 0.00319, self-energy 0.26447
 direct axial: 0.24240 +- 0.00013, self-energy 0.24275
 direct, block correlation: 0.27687 +- 0.00288
 direct, slab correlation: 0.24086 +- 0.00611
[filter] Fermi level minus minority bottom: -0.5 eV
 cold: G_AP/G_P 0.00005, TMR 2055344.7 %
 cold parallel resistance-area: 2.66e+03 ohm um^2
 100 K: m 0.9955, G_AP/G_P 0.00056, TMR 179653.3 %
 200 K: m 0.9874, G_AP/G_P 0.00150, TMR 66726.5 %
 300 K: m 0.9768, G_AP/G_P 0.00274, TMR 36461.0 %
 400 K: m 0.9643, G_AP/G_P 0.00423, TMR 23533.4 %
 300 K axial part only: G_AP/G_P 0.00005, TMR 1977859.7 %
 300 K mixing part only: G_AP/G_P 0.00267, TMR 37348.3 %
 300 K rigid electrodes: G_AP/G_P 0.02350, TMR 4156.0 %
 300 K doubled deviation: G_AP/G_P 0.00553, TMR 17987.6 %
 300 K Fermi smearing added: G_AP/G_P 0.00277, TMR 35994.1 %
 sampling k points, cold: G_AP/G_P 0.00005
 direct full: 0.00230 +- 0.00002, self-energy 0.00236
 direct axial: 0.00005 +- 0.00000, self-energy 0.00005
 direct, block correlation: 0.00940 +- 0.00027
 direct, slab correlation: 0.02483 +- 0.00076
all assertions hold
```
